# Why the Uniform de Gennes Canted State Is Unstable at Low Doping: a numerical check

```python
"""Uniform canted state of the double-exchange model on a simple cubic lattice.

Result under test: for classical spins and infinite Hund coupling the energy
per site, measured from the undoped antiferromagnet, is -K(x)^2/(4 z JS2),
which tends to -z t^2 x^2/(4 JS2) at low doping: negative compressibility.
x: carriers per site; t: hopping; JS2: superexchange energy per bond;
z = 6: neighbours; c: cosine of half the angle between sublattices;
K: minus the band energy per site of the ferromagnet; mu: Fermi energy from
the band centre; D: density of states; DELTA: half the Hund splitting.
Finite Hund coupling, quantum spins and Coulomb forces are sized separately.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk

Z = 6
t = 0.2             # eV
JS2 = 0.002         # eV
DELTA = 1.25        # eV
SPIN = 1.5
a = 3.9             # angstrom
EPS_R = 20.0
x0 = 0.01
A = 0.6 * (6 * np.pi**2) ** (2 / 3)

# Density of states near the band bottom; depth = energy above bottom / t
nodes, weights = np.polynomial.legendre.leggauss(80)
v, wv = (nodes + 1) / 2, weights / 2
DMAX = 3.9
depths = np.linspace(0, DMAX, 1501)
kmax = 2 * np.arcsin(np.sqrt(depths[1:]) / 2)
planar = -6 + depths[1:, None] + 2 * np.cos(kmax[:, None] * v)
dos2 = ellipk(1 - (planar / 4) ** 2) / (2 * np.pi**2)
dos3 = kmax * (dos2 @ wv) / np.pi
g = CubicSpline(depths, np.r_[1 / (4 * np.pi**2),
                              dos3 / np.sqrt(depths[1:])])
g_table = g(depths[:, None] * v**2)
n_spline = CubicSpline(depths, g_table @ (2 * wv * v**2))
e_spline = CubicSpline(depths, g_table @ (2 * wv * v**4))


def count(d):
    return d**1.5 * float(n_spline(d))


def depth_of(x):
    return brentq(lambda d: count(d) - x, 0, DMAX, xtol=1e-16, rtol=1e-14)


def K_depth(d):
    return 6 * count(d) - d**2.5 * float(e_spline(d))


def K(x):
    """Minus the ferromagnetic band energy, in units of t."""
    return K_depth(depth_of(x)) if x > 0 else 0.0


def dos(d):
    return np.sqrt(d) * float(g(d))


def second_derivative(function, x, relative_step=0.02):
    h = relative_step * x
    return (function(x + h) - 2 * function(x) + function(x - h)) / h**2


# Independent momentum mesh for the band energy
L = 80
axes = [-2 * np.cos(2 * np.pi * (np.arange(L) + s) / L)
        for s in (0.17, 0.37, 0.71)]
mesh = (axes[0][:, None, None] + axes[1][None, :, None]
        + axes[2][None, None, :]).ravel()
mesh.sort()
filled = int(0.03 * L**3)
K_mesh = -mesh[:filled].sum() / L**3
assert abs(K_mesh / K(filled / L**3) - 1) < 1e-3

# Real-space diagonalization of electrons in a canted spin background
pauli_x = np.array([[0, 1], [1, 0]])
pauli_z = np.diag([1, -1])


def cluster_levels(c, delta, n=4):
    shift = np.roll(np.eye(n), 1, axis=0)
    ring = shift + shift.T
    one = np.eye(n)
    hop = (np.kron(np.kron(ring, one), one)
           + np.kron(np.kron(one, ring), one)
           + np.kron(np.kron(one, one), ring))
    parity = (-1.0) ** np.indices((n, n, n)).sum(axis=0).ravel()
    H = -t * np.kron(hop, np.eye(2))
    H = H - delta * c * np.kron(np.eye(n**3), pauli_x)
    H = H - delta * np.sqrt(1 - c**2) * np.kron(np.diag(parity), pauli_z)
    return np.linalg.eigvalsh(H)


k4 = -2 * t * np.cos(2 * np.pi * np.arange(4) / 4)
eps4 = (k4[:, None, None] + k4[None, :, None] + k4[None, None, :]).ravel()
c_test = 0.37
branch = np.sqrt(eps4**2 + DELTA**2 - 2 * eps4 * DELTA * c_test)
assert np.allclose(cluster_levels(c_test, DELTA),
                   np.sort(np.r_[-branch, branch]), atol=1e-10)
strong = 1e4
lower = cluster_levels(c_test, strong)[:64] + strong
assert np.max(abs(lower - np.sort(c_test * eps4))) < (6 * t)**2 / strong


# Infinite Hund coupling: direct minimization over the full angle
def canted_minimum(x, js2=JS2):
    kinetic = t * K(x)

    def energy(theta):
        return (-kinetic * np.cos(theta / 2)
                + Z / 2 * js2 * (np.cos(theta) + 1))
    best = minimize_scalar(energy, bounds=(0, np.pi), method='bounded',
                           options={'xatol': 1e-10})
    return min(best.fun, energy(0.0), energy(np.pi)), best.x


def canted_energy(x, js2=JS2):
    return canted_minimum(x, js2)[0]


for x in (0.001, 0.005, 0.01, 0.018):
    closed = -(t * K(x))**2 / (4 * Z * JS2)
    assert abs(canted_energy(x) / closed - 1) < 1e-7
coefficient = Z * t**2 / (4 * JS2)
tiny = 1e-5
ratio_tiny = canted_energy(tiny) / (-coefficient * tiny**2)
assert abs(ratio_tiny - 1) < 0.002
assert abs((1 - ratio_tiny) / tiny**(2 / 3) / (A / 3) - 1) < 0.01

d0 = depth_of(x0)
mu0 = -(6 - d0)
curv0 = -t**2 * (mu0**2 - K(x0) / dos(d0)) / (2 * Z * JS2)
assert abs(second_derivative(canted_energy, x0) / curv0 - 1) < 2e-3
assert curv0 < 0
x_sat = brentq(lambda x: t * K(x) - 2 * Z * JS2, 0.005, 0.1)
assert np.cos(canted_minimum(1.02 * x_sat)[1] / 2) > 1 - 1e-6
assert np.cos(canted_minimum(0.98 * x_sat)[1] / 2) < 0.995

d_turn = brentq(lambda d: (6 - d)**2 * dos(d) - K_depth(d), 2.5, 3.88)
x_turn = count(d_turn)
ratio_turn = K(x_turn) / (2 * Z)
large_js2 = 0.06 * t


def large_exchange_energy(x):
    return canted_energy(x, large_js2)


assert second_derivative(large_exchange_energy, 0.95 * x_turn, 0.01) < 0
assert second_derivative(large_exchange_energy, 1.05 * x_turn, 0.01) > 0
assert x_sat < x_turn

# Two-phase state: pressure balance against a search over both densities
x_star = brentq(lambda x: K(x) - x * (6 - depth_of(x)) - Z * JS2 / t,
                x_sat, 0.15)
e_two = -x0 * t * (6 - depth_of(x_star))
grid = np.linspace(0, 0.15, 301)
curve = np.array([canted_energy(x) if x > 0 else 0.0 for x in grid])
left, right = np.where(grid < x0 - 1e-9)[0], np.where(grid > x0 + 1e-9)[0]
xl, xr = grid[left][:, None], grid[right][None, :]
mix = (curve[left][:, None] * (xr - x0)
       + curve[right][None, :] * (x0 - xl)) / (xr - xl)
il, ir = np.unravel_index(np.argmin(mix), mix.shape)
assert grid[left[il]] == 0
assert abs(grid[right[ir]] - x_star) < 0.001
assert abs(mix[il, ir] / e_two - 1) < 1e-3
assert e_two < canted_energy(x0)


# Finite Hund coupling: two valleys, at the bottom and top of the bare band
def hund_band(eps, c):
    return -np.sqrt(eps**2 + DELTA**2 - 2 * eps * DELTA * c)


def hund_energy(x, c):
    single = depth_of(x)
    mu = hund_band(-(6 - single) * t, c)
    d1, d2 = single, 0.0
    if hund_band(6 * t, c) < mu:
        def valley_depths(energy):
            root = np.sqrt(max(energy**2 - DELTA**2 * (1 - c**2), 0))
            return (max(6 + (DELTA * c - root) / t, 0),
                    max(6 - (DELTA * c + root) / t, 0))

        def mismatch(energy):
            p1, p2 = valley_depths(energy)
            return count(p1) + count(p2) - x
        if mismatch(mu) > 0:
            mu = brentq(mismatch, hund_band(-6 * t, c), mu,
                        xtol=1e-15, rtol=1e-14)
            d1, d2 = valley_depths(mu)
    total = Z * JS2 * c**2 + mu * (x - count(d1) - count(d2))
    for d, sign in ((d1, -1), (d2, 1)):
        if d > 0:
            states = 2 * d**1.5 * wv * v**2 * g(d * v**2)
            total += states @ hund_band(sign * (6 - d * v**2) * t, c)
    return total


def hund_minimum(x):
    best = minimize_scalar(lambda c: hund_energy(x, c), bounds=(0, 1),
                           method='bounded', options={'xatol': 1e-9})
    return min(best.fun, hund_energy(x, 0.0), hund_energy(x, 1.0))


norm = np.hypot(6 * t, DELTA)
W, r = 6 * t * DELTA / norm, 6 * t / norm
y = A * t * r * Z * JS2 / W**2
cant_formula, neg_formula = 2 * (10 * y / 9)**3, (20 * y / 9)**3


def cant_gain(x):
    probe = 0.05 * t * r * (3 * np.pi**2 * x)**(2 / 3) / W
    return hund_energy(x, probe) - hund_energy(x, 0.0)


cant_numeric = brentq(cant_gain, 0.3 * cant_formula, 3 * cant_formula)
neg_numeric = brentq(lambda x: second_derivative(hund_minimum, x, 0.05),
                     0.6 * neg_formula, 2 * neg_formula, xtol=1e-7)
assert abs(cant_numeric / cant_formula - 1) < 0.03
# The leading formula omits corrections of a few percent at this density
assert abs(neg_numeric / neg_formula - 1) < 0.08
curv_hund = second_derivative(hund_minimum, x0)
assert curv_hund < 0

# Quantum core spins: projected carrier states built from spin operators
p2 = 1 / (2 * SPIN + 1)


def hopping_factors(c):
    split = (1 - p2) * c
    root = np.sqrt(split**2 + 4 * p2)
    return (root + split) / 2, (root - split) / 2


def spin_matrices(s):
    m = np.arange(s, -s - 1, -1)
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return (plus + plus.T) / 2, (plus - plus.T) / (2j), np.diag(m)


core_ops, electron_ops = spin_matrices(SPIN), spin_matrices(0.5)
dot = sum(np.kron(e, s) for e, s in zip(electron_ops, core_ops))
projector = (dot + (SPIN + 1) / 2 * np.eye(len(dot))) / (SPIN + 0.5)


def carrier_spinors(angle):
    core = expm(-1j * angle * core_ops[1])[:, 0]
    electron = expm(-1j * angle * electron_ops[1])
    spinors = []
    for i in range(2):
        state = projector @ np.kron(electron[:, i], core)
        state = state / np.linalg.norm(state)
        spinors.append(state.reshape(2, -1) @ core.conj())
    return np.array(spinors).T


for theta in (0.4, 2.0, np.pi):
    overlap = carrier_spinors(theta).conj().T @ carrier_spinors(0.0)
    assert np.allclose(np.linalg.svd(overlap, compute_uv=False),
                       hopping_factors(np.cos(theta / 2)), atol=1e-10)


def quantum_minimum(x):
    kinetic = t * K(x)
    return minimize_scalar(
        lambda c: -hopping_factors(c)[0] * kinetic + Z * JS2 * c**2,
        bounds=(0, 1), method='bounded', options={'xatol': 1e-10})


upper, lower_factor = hopping_factors(quantum_minimum(x0).x)
assert upper * (6 - d0) > 6 * lower_factor  # second valley is empty
curv_quantum = second_derivative(lambda x: quantum_minimum(x).fun, x0)
assert curv_quantum < 0

# Coulomb curvature checked by a finite-difference Poisson solution
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom


def coulomb_curvature(q):
    return 4 * np.pi * e2 / (EPS_R * q**2 * a**3)


points, period = 200, 80.0
step = period / points
wave = np.cos(2 * np.pi * np.arange(points) / points)
one = np.eye(points)
laplacian = (np.roll(one, 1, 0) + np.roll(one, -1, 0) - 2 * one) / step**2
source = -4 * np.pi * e2 / (EPS_R * a**3) * wave
potential = np.linalg.lstsq(laplacian, source, rcond=1e-10)[0]
assert abs(0.5 * np.mean(wave * potential)
           / (coulomb_curvature(2 * np.pi / period) / 4) - 1) < 1e-3
q_limit = np.sqrt(coulomb_curvature(1.0) / -curv0)
wave_limit = 2 * np.pi / q_limit
spacing = a * x0**(-1 / 3)
assert wave_limit > spacing

# Mean-field ordering temperature of the undoped classical antiferromagnet
kB = const.k / const.e
T_order = Z * JS2 / (3 * kB)


def ordered_moment(T):
    m = 1.0
    for _ in range(400):
        boltzmann = weights * np.exp(Z * JS2 * m / (kB * T) * nodes)
        m = boltzmann @ nodes / boltzmann.sum()
    return m


assert ordered_moment(0.95 * T_order) > 0.1
assert ordered_moment(1.05 * T_order) < 1e-4

c0 = t * K(x0) / (2 * Z * JS2)


def show(label, value, unit=''):
    print(f'{label}: {value:.5g} {unit}'.rstrip())


show('hopping t', t, 'eV')
show('superexchange JS2 per bond', JS2, 'eV')
show('ratio JS2/t', JS2 / t)
show('half Hund splitting DELTA', DELTA, 'eV')
show('core spin S', SPIN)
show('lattice spacing', a, 'angstrom')
show('relative permittivity', EPS_R)
show('doping x', x0, 'per site')
show('carrier density', x0 / (a * 1e-8)**3, 'cm^-3')
show('Fermi-pressure coefficient A', A)
show('leading x^2 energy coefficient', -coefficient, 'eV')
show('leading energy at x', -coefficient * x0**2, 'eV/site')
show('test doping for low-density limit', tiny, 'per site')
show('energy / leading law at test doping', ratio_tiny)
show('K at x', t * K(x0), 'eV/site')
show('Fermi energy mu from band centre, c=1', t * mu0, 'eV')
show('density of states D, c=1', dos(d0) / t, '1/(eV site)')
show('cosine c', c0)
show('canting angle', np.degrees(2 * np.arccos(c0)), 'degrees')
show('canted energy', canted_energy(x0), 'eV/site')
show('second derivative, infinite Hund', curv0, 'eV')
show('ferromagnetic saturation doping', x_sat, 'per site')
show('doping of curvature sign change', x_turn, 'per site')
show('JS2/t below which whole canted branch unstable', ratio_turn)
show('ferromagnetic phase density x*', x_star, 'per site')
show('ferromagnetic volume fraction', x0 / x_star)
show('two-phase energy', e_two, 'eV/site')
show('two-phase minus canted energy', e_two - canted_energy(x0), 'eV/site')
show('finite-Hund W', W, 'eV')
show('finite-Hund r', r)
show('finite-Hund y', y)
show('canting threshold, formula', cant_formula, 'per site')
show('canting threshold, numerical', cant_numeric, 'per site')
show('negative-curvature threshold, formula', neg_formula, 'per site')
show('negative-curvature threshold, numerical', neg_numeric, 'per site')
show('second derivative, finite Hund', curv_hund, 'eV')
show('quantum hopping factor at c=0', hopping_factors(0.0)[0])
show('quantum-spin cosine c', quantum_minimum(x0).x)
show('second derivative, quantum spins', curv_quantum, 'eV')
show('longest unstable wavelength, infinite Hund, Hartree only', wave_limit, 'angstrom')
show('mean carrier spacing', spacing, 'angstrom')
show('canted-band Fermi energy from bottom', c0 * t * d0, 'eV')
show('canted-band Fermi temperature', c0 * t * d0 / kB, 'K')
show('mean-field magnetic ordering temperature', T_order, 'K')
print('checks complete')
```

Running it gives:

```
hopping t: 0.2 eV
superexchange JS2 per bond: 0.002 eV
ratio JS2/t: 0.01
half Hund splitting DELTA: 1.25 eV
core spin S: 1.5
lattice spacing: 3.9 angstrom
relative permittivity: 20
doping x: 0.01 per site
carrier density: 1.6858e+20 cm^-3
Fermi-pressure coefficient A: 9.1156
leading x^2 energy coefficient: -30 eV
leading energy at x: -0.003 eV/site
test doping for low-density limit: 1e-05 per site
energy / leading law at test doping: 0.99859
K at x: 0.011175 eV/site
Fermi energy mu from band centre, c=1: -1.0639 eV
density of states D, c=1: 0.1143 1/(eV site)
cosine c: 0.46562
canting angle: 124.5 degrees
canted energy: -0.0026016 eV/site
second derivative, infinite Hund: -43.087 eV
ferromagnetic saturation doping: 0.022633 per site
doping of curvature sign change: 0.15603 per site
JS2/t below which whole canted branch unstable: 0.048865
ferromagnetic phase density x*: 0.070451 per site
ferromagnetic volume fraction: 0.14194
two-phase energy: -0.0074673 eV/site
two-phase minus canted energy: -0.0048657 eV/site
finite-Hund W: 0.86566 eV
finite-Hund r: 0.69253
finite-Hund y: 0.020218
canting threshold, formula: 2.2673e-05 per site
canting threshold, numerical: 2.2708e-05 per site
negative-curvature threshold, formula: 9.0693e-05 per site
negative-curvature threshold, numerical: 9.2489e-05 per site
second derivative, finite Hund: -12.099 eV
quantum hopping factor at c=0: 0.5
quantum-spin cosine c: 0.20058
second derivative, quantum spins: -4.9391 eV
longest unstable wavelength, infinite Hund, Hartree only: 105.6 angstrom
mean carrier spacing: 18.102 angstrom
canted-band Fermi energy from bottom: 0.063377 eV
canted-band Fermi temperature: 735.46 K
mean-field magnetic ordering temperature: 46.418 K
checks complete
```
